# Effusion-Cell Setpoints for a Prescribed Flux Ramp: verification in Python

```python
"""
Result under test: an effusion cell whose melt temperature T obeys
    lag * dT/dt = S - T
delivers a prescribed flux J*(t) when its setpoint is
    S = T* + lag * dT*/dt,
where T* solves J(T*) = J* for J(T) = K T**(-1/2) exp(-B/T), T* < 2B.
B: vapour-pressure slope (K); K: flux prefactor; lag: response time (s).
The case is an indium cell for InP growth. Cell data are rough typical values.
Internal units are SI, except growth rates, which are in micrometre/hour.
"""
from math import exp, log, pi, sqrt
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import lambertw

MASS = 114.8 * sc.atomic_mass
B_IN = 28000.0
T_REF = 1200.0
P_REF = 7.5e-3 * sc.torr
RADIUS, DISTANCE = 0.010, 0.150
VIEW = RADIUS**2 / (RADIUS**2 + DISTANCE**2)
LATTICE = 0.587e-9
SITES = 4 / LATTICE**3                 # indium atoms per volume of InP
UM_PER_H = 1e-6 / 3600
RATE_0, RATE_1 = 0.5, 1.0
RAMP, END = 600.0, 1200.0
TAU, HOLD = 60.0, 10.0
RATE_SLOPE = (RATE_1 - RATE_0) / RAMP
TIMES = np.arange(0.0, END + 1)


def pressure(T, B=B_IN):
    return P_REF * np.exp(-B * (1 / T - 1 / T_REF))


def emission(T, B=B_IN):
    return pressure(T, B) / np.sqrt(2 * pi * MASS * sc.k * T)


def growth_rate(T, B=B_IN):
    return VIEW * emission(T, B) / (SITES * UM_PER_H)


def melt_temperature(rate, B=B_IN):
    """Closed inversion of the flux law on its rising branch."""
    flux = rate * SITES * UM_PER_H
    prefactor = VIEW * P_REF * exp(B / T_REF) / sqrt(2 * pi * MASS * sc.k)
    w = lambertw(-2 * B * (flux / prefactor)**2, -1).real
    return -2 * B / w


def wanted_rate(t):
    return RATE_0 + RATE_SLOPE * np.minimum(t, RAMP)


def target_slope(t, B=B_IN):
    """Time derivative of the target temperature inside the ramp."""
    rate = wanted_rate(t)
    T = melt_temperature(rate, B)
    return T * RATE_SLOPE / rate / (B / T - 0.5)


def plain(t, ramping, B=B_IN):
    return melt_temperature(wanted_rate(t), B)


def compensated(t, ramping, B=B_IN):
    return plain(t, ramping, B) + (TAU * target_slope(t, B) if ramping else 0.0)


def run(setpoint, lag=lambda T: TAU, offset=0.0, second=0.0, B=B_IN):
    """Integrate the cell; 'second' is an optional further lag to the melt."""
    start = melt_temperature(RATE_0, B) + offset
    state = [start] * (2 if second else 1)

    def rhs(t, y, ramping):
        change = [(setpoint(t, ramping) - y[0]) / lag(y[0])]
        if second:
            change.append((y[0] - y[1]) / second)
        return change

    parts = []
    for a, b, ramping in ((0.0, RAMP, True), (RAMP, END, False)):
        grid = np.linspace(a, b, int(b - a) + 1)
        sol = solve_ivp(rhs, (a, b), state, method="DOP853", t_eval=grid,
                        args=(ramping,), rtol=1e-10, atol=1e-9, max_step=20)
        assert sol.success
        state = sol.y[:, -1]
        parts.append(sol.y[-1])
    return np.concatenate([parts[0], parts[1][1:]])


def flux_error(T, B=B_IN):
    return growth_rate(T, B) / wanted_rate(TIMES) - 1


def held_run(h, shift):
    """Constant setpoint during each hold, sampled at fraction 'shift' of it."""
    T = melt_temperature(RATE_0)
    errors = []
    for k in range(round(RAMP / h)):
        S = compensated((k + shift) * h, True)
        for s in np.linspace(0, h, 11):
            now = S + (T - S) * exp(-s / TAU)
            errors.append(growth_rate(now) / wanted_rate(k * h + s) - 1)
        T = now
    return np.array(errors), T - melt_temperature(RATE_1)


T0, T1 = melt_temperature(RATE_0), melt_temperature(RATE_1)
target = np.array([melt_temperature(r) for r in wanted_rate(TIMES)])

# Emission from the velocity distribution, and geometry from the disc surface.
sigma = sqrt(sc.k * T1 / MASS)
mean_speed = quad(lambda u: sigma * u * exp(-u * u / 2) / sqrt(2 * pi), 0, 12)[0]
assert abs(pressure(T1) / (sc.k * T1) * mean_speed / emission(T1) - 1) < 1e-8
disc = quad(lambda r: 2 * r * DISTANCE**2 / (r * r + DISTANCE**2)**2, 0, RADIUS)[0]
assert abs(disc / VIEW - 1) < 1e-9


# Closed inversion against a numerical root, and close to the turning point.
def numerical_root(rate):
    return brentq(lambda T: log(growth_rate(T) / rate), 600, 2500,
                  xtol=1e-10, rtol=1e-13)


for rate in (0.01, 0.5, 1.0, 10.0):
    assert abs(melt_temperature(rate) - numerical_root(rate)) < 1e-7
assert abs(melt_temperature(growth_rate(1.9 * B_IN)) / (1.9 * B_IN) - 1) < 1e-6
assert growth_rate(2.1 * B_IN) < growth_rate(2.0 * B_IN) > growth_rate(1.9 * B_IN)

# Analytic temperature slope against differences of numerical roots.
for t in (100.0, 300.0, 500.0):
    diff = (numerical_root(wanted_rate(t + 1)) - numerical_root(wanted_rate(t - 1))) / 2
    assert abs(diff / target_slope(t) - 1) < 1e-5

# Complete algorithm: simulated melt must deliver the prescribed flux.
good = flux_error(run(compensated))
assert np.max(abs(good)) < 1e-6
shifted = run(compensated, offset=2.0)
assert np.max(abs(shifted - target - 2 * np.exp(-TIMES / TAU))) < 1e-5

# Error without compensation: size, small-lag limit, insensitivity to B.
T_plain = run(plain)
bad = flux_error(T_plain)
end = int(RAMP)
law_end = -TAU * RATE_SLOPE / RATE_1
assert abs(bad[end] - law_end) < 0.002
short = flux_error(run(plain, lag=lambda T: 6.0))[end]
assert abs(short / (-6.0 * RATE_SLOPE / RATE_1) - 1) < 0.01
B_OTHER = 20000.0
other = flux_error(run(lambda t, r: plain(t, r, B_OTHER), B=B_OTHER), B_OTHER)[end]
assert abs(other - bad[end]) < 5e-4
lost = trapezoid(wanted_rate(TIMES) - growth_rate(T_plain), TIMES) / 3.6
lost_law = TAU * (RATE_1 - RATE_0) / 3.6
assert abs(lost / lost_law - 1) < 0.06

# Wrong lag: exact scaling of the uncompensated temperature error.
TAU_TRUE = 66.0
wrong = run(compensated, lag=lambda T: TAU_TRUE)
reference = run(plain, lag=lambda T: TAU_TRUE)
assert np.max(abs((wrong - target) - (1 - TAU / TAU_TRUE) * (reference - target))) < 1e-5

# Held setpoints: half-interval delay, and second order for midpoint sampling.
start_errors, start_end = held_run(HOLD, 0.0)
mid_errors, mid_end = held_run(HOLD, 0.5)
hold_law = -HOLD / 2 * RATE_SLOPE / RATE_1
assert abs(start_errors[-1] / hold_law - 1) < 0.06
assert abs(mid_end / held_run(HOLD / 2, 0.5)[1] - 4) < 0.1


# Temperature-dependent lag of radiative type, ignored and then included.
def radiative_lag(T):
    return TAU * (T0 / T)**3


def adapted(t, ramping):
    T = plain(t, ramping)
    return T + (radiative_lag(T) * target_slope(t) if ramping else 0.0)


ignored = flux_error(run(compensated, lag=radiative_lag))
assert np.max(abs(flux_error(run(adapted, lag=radiative_lag)))) < 1e-6

# Sizes of neglected effects.
SECOND = 5.0
two_lags = flux_error(run(compensated, second=SECOND))
true_B = 1.02 * B_IN
end_rate = RATE_0 * sqrt(T0 / T1) * exp(-true_B * (1 / T1 - 1 / T0))
DIAMETER = 0.4e-9
free_path = sc.k * T1 / (sqrt(2) * pi * DIAMETER**2 * pressure(T1))
area = pi * RADIUS**2
black_loss = sc.sigma * T1**4 * area
vapour_heat = emission(T1) * area * sc.k * B_IN
EMISSIVITY, CONDUCTIVITY = 0.1, 40.0
surface_drop = EMISSIVITY * sc.sigma * T1**4 * RADIUS / CONDUCTIVITY
surface_drop_0 = surface_drop * (T0 / T1)**4
sensitivity = B_IN / T1**2 - 0.5 / T1
T_SUB = 750.0
desorption = emission(T_SUB) / (RATE_1 * SITES * UM_PER_H)
DENSITY = 6600.0
level_drop = emission(T1) * MASS * RAMP / DENSITY
HEAT_CAPACITY = 100.0
extra_power = HEAT_CAPACITY * target_slope(0.0)

print("INPUTS (rough typical values)")
print(f"Vapour-pressure slope B = {B_IN:.0f} K")
print(f"Vapour pressure at {T_REF:.0f} K = {P_REF/sc.torr:.2e} Torr")
print(f"Indium mass = {MASS/sc.atomic_mass:.1f} u")
print(f"Orifice radius = {RADIUS*100:.1f} cm, distance = {DISTANCE*100:.1f} cm")
print(f"InP lattice constant = {LATTICE*1e9:.3f} nm")
print(f"Growth rate from {RATE_0:.1f} to {RATE_1:.1f} um/h in {RAMP:.0f} s")
print(f"Lag = {TAU:.0f} s, update interval = {HOLD:.0f} s")
print("INTERMEDIATE VALUES")
print(f"Geometric factor = {VIEW:.5f}")
print(f"Indium sites in InP = {SITES*1e-6:.3e} cm^-3")
print(f"Vapour pressure at start = {pressure(T0)/sc.torr:.3e} Torr")
print(f"Vapour pressure at end = {pressure(T1)/sc.torr:.3e} Torr")
print(f"Flux sensitivity at end = {100*sensitivity:.2f} %/K")
print("RAMP TABLE (one-sided values inside the ramp)")
print("t(s) rate(um/h) flux(cm^-2 s^-1) T*(K) dT*/dt(K/s) S(K) plain err(%)")
for t in (0, 150, 300, 450, 600):
    r = wanted_rate(t)
    print(f"{t:3d} {r:.3f} {r*SITES*UM_PER_H*1e-4:.3e} {target[t]:.2f} "
          f"{target_slope(t):.5f} {compensated(t, True):.2f} {100*bad[t]:.2f}")
print(f"Setpoint before ramp = {T0:.2f} K = {T0-sc.zero_Celsius:.2f} C")
print(f"Setpoint after ramp = {T1:.2f} K = {T1-sc.zero_Celsius:.2f} C")
print(f"Setpoint jump at start = {TAU*target_slope(0):.2f} K")
print(f"Setpoint jump at end = {-TAU*target_slope(RAMP):.2f} K")
print("FLUX ERRORS (largest magnitude unless stated)")
print(f"Uncompensated = {100*max(abs(bad)):.2f} %")
print(f"Uncompensated at ramp end, leading law = {100*law_end:.2f} %")
print(f"Compensated, continuous setpoint = {100*max(abs(good)):.1e} %")
print(f"Held, sampled at start = {100*max(abs(start_errors)):.3f} %")
print(f"Held, sampled at midpoint = {100*max(abs(mid_errors)):.3f} %")
print(f"Lost thickness uncompensated = {lost:.2f} nm; law = {lost_law:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"True lag {TAU_TRUE:.0f} s: flux error = {100*max(abs(flux_error(wrong))):.2f} %")
print(f"Second lag {SECOND:.0f} s: flux error = {100*max(abs(two_lags)):.2f} %")
print(f"Lag falling as T^-3: flux error = {100*max(abs(ignored)):.2f} %")
print(f"B larger by 2 %: flux error at end = {100*(end_rate/RATE_1-1):.2f} %")
print(f"Melt emissivity = {EMISSIVITY:.1f}, conductivity = {CONDUCTIVITY:.0f} W/(m K)")
print(f"Surface cooling scale, open shutter = {surface_drop:.2f} K")
print(f"Its flux effect = {100*sensitivity*surface_drop:.1f} %")
print(f"Its change over the ramp = {surface_drop-surface_drop_0:.2f} K")
print(f"Collision diameter = {DIAMETER*1e9:.1f} nm; free path = {free_path*100:.1f} cm")
print(f"Free path / orifice diameter = {free_path/(2*RADIUS):.1f}")
print(f"Evaporation heat = {vapour_heat:.3f} W; black orifice loss = {black_loss:.1f} W")
print(f"Desorption bound at {T_SUB:.0f} K / arriving flux = {100*desorption:.2f} %")
print(f"Melt density = {DENSITY/1000:.1f} g/cm^3")
print(f"Melt level drop bound in ramp = {level_drop*1e6:.1f} um")
print(f"Flux effect of level drop = {200*level_drop/DISTANCE:.3f} %")
print(f"Flux effect of 0.1 K setpoint step = {10*sensitivity:.2f} %")
print(f"Heat capacity = {HEAT_CAPACITY:.0f} J/K; extra start power = {extra_power:.1f} W")
print("OK")
```

It prints:

```
INPUTS (rough typical values)
Vapour-pressure slope B = 28000 K
Vapour pressure at 1200 K = 7.50e-03 Torr
Indium mass = 114.8 u
Orifice radius = 1.0 cm, distance = 15.0 cm
InP lattice constant = 0.587 nm
Growth rate from 0.5 to 1.0 um/h in 600 s
Lag = 60 s, update interval = 10 s
INTERMEDIATE VALUES
Geometric factor = 0.00442
Indium sites in InP = 1.978e+22 cm^-3
Vapour pressure at start = 6.235e-04 Torr
Vapour pressure at end = 1.264e-03 Torr
Flux sensitivity at end = 2.21 %/K
RAMP TABLE (one-sided values inside the ramp)
t(s) rate(um/h) flux(cm^-2 s^-1) T*(K) dT*/dt(K/s) S(K) plain err(%)
  0 0.500 2.747e+14 1084.40 0.07138 1088.69 0.00
150 0.625 3.433e+14 1094.05 0.05813 1097.53 -7.54
300 0.750 4.120e+14 1102.05 0.04916 1105.00 -6.84
450 0.875 4.807e+14 1108.92 0.04267 1111.48 -5.88
600 1.000 5.493e+14 1114.93 0.03775 1117.20 -5.13
Setpoint before ramp = 1084.40 K = 811.25 C
Setpoint after ramp = 1114.93 K = 841.78 C
Setpoint jump at start = 4.28 K
Setpoint jump at end = -2.26 K
FLUX ERRORS (largest magnitude unless stated)
Uncompensated = 7.55 %
Uncompensated at ramp end, leading law = -5.00 %
Compensated, continuous setpoint = 1.1e-10 %
Held, sampled at start = 0.618 %
Held, sampled at midpoint = 0.030 %
Lost thickness uncompensated = 8.57 nm; law = 8.33 nm
NEGLECTED EFFECTS
True lag 66 s: flux error = 0.77 %
Second lag 5 s: flux error = 0.80 %
Lag falling as T^-3: flux error = 0.39 %
B larger by 2 %: flux error at end = 1.42 %
Melt emissivity = 0.1, conductivity = 40 W/(m K)
Surface cooling scale, open shutter = 2.19 K
Its flux effect = 4.8 %
Its change over the ramp = 0.23 K
Collision diameter = 0.4 nm; free path = 12.8 cm
Free path / orifice diameter = 6.4
Evaporation heat = 0.151 W; black orifice loss = 27.5 W
Desorption bound at 750 K / arriving flux = 0.14 %
Melt density = 6.6 g/cm^3
Melt level drop bound in ramp = 21.5 um
Flux effect of level drop = 0.029 %
Flux effect of 0.1 K setpoint step = 0.22 %
Heat capacity = 100 J/K; extra start power = 7.1 W
OK
```
